# Anderson's orthogonality catastrophe from a Cauchy determinant, on a one-impurity chain: verification in Python

```python
# Anderson's orthogonality catastrophe on a chain with one impurity.
# Result under test: the squared overlap of the N-particle Fermi seas of one
# scattering channel, without and with the impurity, follows
#     |S|^2 = A * N**(-d**2),   d = |delta|/pi,
# with delta the phase shift at the Fermi level and A a derived constant.
# Model: open chain of 2D-1 sites, hopping -1 (energies in units of t), energy
# U on the central site. Even orbitals (D levels, N occupied) feel U; odd ones
# do not. Fermi wave number kF = pi*N/D.
from itertools import combinations
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, eigvalsh_tridiagonal
from scipy.special import zeta

PI = np.pi


def modes(onsite, hop):
    return eigh_tridiagonal(onsite.copy(), hop.copy())


def full_chain(U, N, D):
    """Log squared overlap of 2N-particle ground states from orbitals,
    summed occupied-empty weight, and central weight of the N-th even mode."""
    onsite, hop = np.zeros(2 * D - 1), -np.ones(2 * D - 2)
    free = modes(onsite, hop)[1]
    onsite[D - 1] = U
    pert = modes(onsite, hop)[1]
    block = free[:, :2 * N].T @ pert[:, :2 * N]
    log_overlap = 2 * np.linalg.slogdet(block)[1]
    leak = 2 * N - np.sum(block**2)
    return log_overlap, leak, pert[D - 1, 2 * N - 2]**2


def even_channel(U, D):
    """Diagonal and off-diagonal of the even-parity Hamiltonian."""
    onsite, hop = np.zeros(D), -np.ones(D - 1)
    onsite[0] = U
    hop[0] = -np.sqrt(2)
    return onsite, hop


def pair_product_log(eps, E, N):
    """Log squared overlap from the two level lists alone."""
    s = E - eps
    gap_free = eps[None, N:] - eps[:N, None]
    gap_pert = E[None, N:] - E[:N, None]
    return np.log1p(-s[:N, None] * s[None, N:] / (gap_free * gap_pert)).sum()


def channel_levels(U, D):
    eps = -2 * np.cos((np.arange(1, D + 1) - 0.5) * PI / D)
    E = eigvalsh_tridiagonal(*even_channel(U, D))
    return eps, E


def channel_log(U, N, D):
    eps, E = channel_levels(U, D)
    assert np.all(E > eps) and np.all(E[:-1] < eps[1:])   # interlacing, U > 0
    return pair_product_log(eps, E, N)


def series_c(d):
    m = np.arange(2, 80)
    return np.sum(zeta(2.0 * m - 1) * d**(2.0 * m) / m)


def law(U, kF):
    """d, c, K, beta and prefactor A of the asymptotic law for U > 0."""
    def shift(k):
        return np.arctan2(U, 2 * np.sin(k)) / PI
    d = shift(kF)
    x, w = np.polynomial.legendre.leggauss(120)
    x, w = (x + 1) / 2, w / 2
    below, above = (kF * x**2)[:, None], ((PI - kF) * x**2)[None, :]
    k, q = kF - below, kF + above
    cos_gap = 2 * np.sin(kF + (above - below) / 2) * np.sin((above + below) / 2)
    kernel = (shift(k) * shift(q) - d**2) * np.sin(k) * np.sin(q) / cos_gap**2
    K = (2 * kF * x * w) @ kernel @ (2 * (PI - kF) * x * w)
    Eb = np.sqrt(U**2 + 4)
    beta = quad(lambda p: shift(p) * 2 * np.sin(p) * (
        1 / (2 + 2 * np.cos(p)) - 1 / (Eb + 2 * np.cos(p))), 0, kF)[0]
    c = series_c(d)
    const = d**2 * (np.log(np.sin(kF) / (2 * kF)) + 1 + np.euler_gamma)
    return d, c, K, beta, np.exp(-(const + c + K + beta))


U = 4.0
delta = -np.arctan(U / 2)
d, c, K, beta, A = law(U, PI / 2)
print(f"Main case: U = {U:.1f} t, half filling, kF = pi/2")
print(f"phase shift delta = {delta:.5f} rad = {np.degrees(delta):.2f} deg")
print(f"d = |delta|/pi = {d:.5f}, exponent d^2 = {d**2:.5f}")
print(f"bound-exponent sin^2(delta)/pi^2 = {np.sin(delta)**2 / PI**2:.5f}")

# --- Cauchy determinant, exact rational arithmetic
xs, ys = [7, 9, 12, 15], [1, 2, 4, 5]
cauchy = sp.Matrix(4, 4, lambda i, j: sp.Rational(1, xs[i] - ys[j])).det()
num = sp.prod([(xs[j] - xs[i]) * (ys[i] - ys[j])
               for i, j in combinations(range(4), 2)])
den = sp.prod([a - b for a in xs for b in ys])
assert sp.simplify(cauchy - sp.Rational(int(num), int(den))) == 0

# --- random rank-one perturbation: site weights and pair product
rng = np.random.default_rng(5)
lev = np.sort(rng.uniform(-1, 1, 9))
vec = rng.normal(size=9)
vec /= np.linalg.norm(vec)
g1 = 0.7
Er, V = np.linalg.eigh(np.diag(lev) + g1 * np.outer(vec, vec))
for m in range(9):
    w_free = -np.prod(lev[m] - Er) / np.prod(np.delete(lev[m] - lev, m))
    w_pert = np.prod(Er[m] - lev) / np.prod(np.delete(Er[m] - Er, m))
    assert abs(w_free - g1 * vec[m]**2) < 1e-9
    assert abs(w_pert - g1 * (vec @ V[:, m])**2) < 1e-9
assert abs(np.exp(pair_product_log(lev, Er, 4))
           - np.linalg.det(V[:4, :4])**2) < 1e-9

# --- many-body diagonalization: 7 sites, 4 particles (N = 2, D = 4)
states = list(combinations(range(7), 4))
where = {st: i for i, st in enumerate(states)}
hopping = np.zeros((35, 35))
for st in states:
    for p in st:
        if p + 1 < 7 and p + 1 not in st:
            new = tuple(sorted(set(st) - {p} | {p + 1}))
            hopping[where[st], where[new]] = hopping[where[new], where[st]] = -1
impurity = np.diag([U * (3 in st) for st in states])
ground_free = np.linalg.eigh(hopping)[1][:, 0]
ground_pert = np.linalg.eigh(hopping + impurity)[1][:, 0]
fock = (ground_free @ ground_pert)**2
eps4, E4 = channel_levels(U, 4)
small = np.exp(pair_product_log(eps4, E4, 2))
assert abs(fock - np.exp(full_chain(U, 2, 4)[0])) < 1e-10
assert abs(fock - small) < 1e-10
print("7 sites, 4 particles; even levels in units of t:")
print("  free      " + "  ".join(f"{e:9.5f}" for e in eps4))
print("  perturbed " + "  ".join(f"{e:9.5f}" for e in E4))
for i in range(2):
    for j in range(2, 4):
        f = 1 - ((E4[i] - eps4[i]) * (E4[j] - eps4[j])
                 / ((eps4[j] - eps4[i]) * (E4[j] - E4[i])))
        print(f"  pair factor ({i + 1},{j + 1}) = {f:.5f}")
print(f"  |S|^2: pair product {small:.6f}, many-body states {fock:.6f}")

# --- phase shift and expelled level read from numerical levels
D = 100
E = channel_levels(U, D)[1]
k = np.arccos(-E[:-1] / 2)
measured = (np.arange(1, D) - 0.5) * PI - D * k
assert np.max(np.abs(measured + np.arctan(U / (2 * np.sin(k))))) < 1e-8
assert abs(E[-1] - np.sqrt(U**2 + 4)) < 1e-9
print(f"expelled level E_b = {E[-1]:.5f} t (band top 2 t)")

# --- equally spaced ladder: logarithm and constant
a, b = np.arange(1, 401)[:, None], np.arange(1, 1201)[None, :]
ladder = np.log1p(-d**2 / (a + b - 1.0)**2).sum()
ladder_law = -(d**2 * (np.log(400 * 1200 / 1600) + 1 + np.euler_gamma) + c)
assert abs(ladder - ladder_law) < 1e-5

# --- full-chain determinants against the law, no fitted parameter
print(f"constants: c = {c:.5f}, K = {K:.5f}, beta = {beta:.5f}, A = {A:.5f}")
print("N per channel, |S|^2 from determinant, A*N^(-d^2), exp(-I)")
sizes, logs, leaks, errors = [25, 50, 100, 200, 400], [], [], []
for N in sizes:
    lg, leak, weight = full_chain(U, N, 2 * N)
    assert abs(lg - channel_log(U, N, 2 * N)) < 1e-8   # odd channel gives 1
    assert lg <= -leak
    logs.append(lg)
    leaks.append(leak)
    errors.append(abs(lg - np.log(A) + d**2 * np.log(N)))
    print(f"  {N:4d}  {np.exp(lg):.5f}  {A * N**(-d**2):.5f}"
          f"  {np.exp(-leak):.5f}")
assert errors[-1] < 3e-3 and 4 * errors[-1] < errors[0]
slope = (logs[-2] - logs[-1]) / np.log(2)
leak_slope = (leaks[-1] - leaks[-2]) / np.log(2)
assert abs(slope - d**2) < 2e-3
assert abs(leak_slope - np.sin(delta)**2 / PI**2) < 2e-3
assert abs(weight * 2 * sizes[-1] - np.cos(delta)**2) < 5e-3
print(f"local exponent, N = 200 to 400: {slope:.5f} (law {d**2:.5f})")
print(f"growth of I per unit ln N, same N: {leak_slope:.5f}")
print(f"D*psi(0)^2 at Fermi level: {weight * 2 * sizes[-1]:.5f}"
      f" (cos^2 delta = {np.cos(delta)**2:.5f})")

# --- other strengths and another filling
print("U/t, filling, local exponent N = 400 to 800, d^2, |S|^2(800), law")
for strength, ratio in [(1.0, 2), (4.0, 2), (16.0, 2), (4.0, 4)]:
    dd, _, _, _, AA = law(strength, PI / ratio)
    l1 = channel_log(strength, 400, 400 * ratio)
    l2 = channel_log(strength, 800, 800 * ratio)
    local = (l1 - l2) / np.log(2)
    assert abs(local - dd**2) < 2e-3
    assert abs(l2 - np.log(AA) + dd**2 * np.log(800)) < 3e-3
    print(f"  {strength:4.1f}  1/{ratio}  {local:.5f}  {dd**2:.5f}"
          f"  {np.exp(l2):.5f}  {AA * 800**(-dd**2):.5f}")


# --- particle-hole exchange: U -> -U together with N -> D - N
def channel_det(strength, N, D):
    free = modes(*even_channel(0.0, D))[1][:, :N]
    pert = modes(*even_channel(strength, D))[1][:, :N]
    return np.linalg.det(free.T @ pert)**2


assert abs(channel_det(U, 10, 40) - channel_det(-U, 30, 40)) < 1e-9

# --- two scattering channels: central bond weakened from 1 to 1-g
g = 0.8


def weak_bond(n):
    """Log squared overlap (n particles per parity) and perturbed levels."""
    onsite, hop = np.zeros(4 * n), -np.ones(4 * n - 1)
    free = modes(onsite, hop)[1][:, :2 * n]
    hop[2 * n - 1] = -(1 - g)
    energy, pert = modes(onsite, hop)
    return 2 * np.linalg.slogdet(free.T @ pert[:, :2 * n])[1], energy


log_a, energy = weak_bond(200)
log_b = weak_bond(400)[0]
k = np.arccos(-energy / 2)
half = 400.5
j = np.arange(1, 401)
even_shift = (j - 0.5) * PI - half * k[0::2]
odd_shift = j * PI - half * k[1::2]
assert np.max(np.abs(
    even_shift + np.arctan(g / np.tan(k[0::2] / 2) / (2 - g)))) < 1e-7
assert np.max(np.abs(
    odd_shift - np.arctan(g * np.tan(k[1::2] / 2) / (2 - g)))) < 1e-7
bond_delta = np.arctan(g / (2 - g))
bond_law = 2 * (bond_delta / PI)**2
bond_slope = (log_a - log_b) / np.log(2)
assert abs(bond_slope - bond_law) < 2e-3
print(f"weak bond, g = {g:.1f} t: delta_even = {-bond_delta:.5f} rad,"
      f" delta_odd = {bond_delta:.5f} rad")
print(f"  exponent per channel {bond_law / 2:.5f}, sum {bond_law:.5f}")
print(f"  local exponent, 200 to 400 per channel: {bond_slope:.5f}")

# --- estimates for a long chain, main case
big = 1e8
one_spin = A * big**(-d**2)
print(f"N = {big:.0e} per channel: |S|^2 = {one_spin:.4f} (one spin),"
      f" {one_spin**2:.5f} (two spins)")
print(f"|S|^2 = 0.01 (one spin) at log10 N = "
      f"{np.log10(A / 0.01) / d**2:.2f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Main case: U = 4.0 t, half filling, kF = pi/2
phase shift delta = -1.10715 rad = -63.43 deg
d = |delta|/pi = 0.35242, exponent d^2 = 0.12420
bound-exponent sin^2(delta)/pi^2 = 0.08106
7 sites, 4 particles; even levels in units of t:
  free       -1.84776   -0.76537    0.76537    1.84776
  perturbed  -1.52076   -0.22999    1.27868    4.47207
  pair factor (1,3) = 0.97705
  pair factor (1,4) = 0.96125
  pair factor (2,3) = 0.88100
  pair factor (2,4) = 0.88565
  |S|^2: pair product 0.732814, many-body states 0.732814
expelled level E_b = 4.47214 t (band top 2 t)
constants: c = 0.01000, K = 0.01799, beta = 0.12096, A = 0.81655
N per channel, |S|^2 from determinant, A*N^(-d^2), exp(-I)
    25  0.54632  0.54748  0.62519
    50  0.50178  0.50232  0.59105
   100  0.46064  0.46088  0.55877
   200  0.42275  0.42287  0.52824
   400  0.38793  0.38799  0.49938
local exponent, N = 200 to 400: 0.12400 (law 0.12420)
growth of I per unit ln N, same N: 0.08106
D*psi(0)^2 at Fermi level: 0.20000 (cos^2 delta = 0.20000)
U/t, filling, local exponent N = 400 to 800, d^2, |S|^2(800), law
   1.0  1/2  0.02178  0.02178  0.83907  0.83907
   4.0  1/2  0.12410  0.12420  0.35596  0.35598
  16.0  1/2  0.21172  0.21198  0.16273  0.16276
   4.0  1/4  0.15358  0.15353  0.30347  0.30345
weak bond, g = 0.8 t: delta_even = -0.58800 rad, delta_odd = 0.58800 rad
  exponent per channel 0.03503, sum 0.07006
  local exponent, 200 to 400 per channel: 0.06949
N = 1e+08 per channel: |S|^2 = 0.0829 (one spin), 0.00687 (two spins)
|S|^2 = 0.01 (one spin) at log10 N = 15.39
ALL CHECKS PASSED
```
